## The Bergmann–Rainer functional derivative of the critical temperature

In Eliashberg theory the critical temperature $T_c$ is a functional of the electron–phonon spectral function $\alpha^2F(\Omega)$. Its functional derivative is defined by the first-order response to a change of the spectrum:

$$
k_B\,\delta T_c=\int_0^\infty d\Omega\;G(\Omega)\,\delta\alpha^2F(\Omega),\qquad G(\Omega)\equiv k_B\frac{\delta T_c}{\delta\alpha^2F(\Omega)} . \tag{1}
$$

Phonon and Matsubara frequencies are measured as energies, so $\alpha^2F$ and $G$ are pure numbers. Adding a narrow line $A\,\delta(\Omega-\Omega_0)$ of small area $A$ shifts $k_BT_c$ by $A\,G(\Omega_0)$. We derive $G$ by writing the condition for $T_c$ as an eigenvalue problem for a symmetric matrix and perturbing its largest eigenvalue.

### Premises

**1. Equations.** The electrons form a particle–hole symmetric band of constant density of states. The interaction and the gap are isotropic, vertex corrections are omitted, and the Coulomb pseudopotential is set to zero, $\mu^*=0$. With $\omega_n=(2n+1)\pi k_BT$ and $\nu_l=2\pi l\,k_BT$ for integer $n$ and $l$, the linearised Eliashberg equations for the renormalisation factor $Z_n$ and the gap $\Delta_n$ are

$$
Z_n=1+\frac{\pi k_BT}{\omega_n}\sum_m\lambda_{n-m}\,\mathrm{sgn}\,\omega_m ,\qquad
Z_n\Delta_n=\pi k_BT\sum_m\lambda_{n-m}\frac{\Delta_m}{|\omega_m|}, \tag{2}
$$

$$
\lambda_l(T)=\int_0^\infty d\Omega\;\alpha^2F(\Omega)\,\frac{2\Omega}{\Omega^2+\nu_l^2}. \tag{3}
$$

The critical temperature is the highest temperature at which (2) has a nonzero solution.

**2. Spectrum.** The function $\alpha^2F$ is non-negative, vanishes above some energy $\Omega_{\max}$, and gives a finite, nonzero coupling constant $\lambda\equiv\lambda_0$. By (3), $\lambda_l$ is then positive, even in $l$ and strictly decreasing in $|l|$, and $\lambda_l\le\lambda\,\Omega_{\max}^2/\nu_l^2$ for $l\ne0$.

**3. Gap.** The gap is even in frequency, $\Delta_{-n-1}=\Delta_n$. It is kept on the frequencies with $-N\le n\le N-1$ and set to zero outside them. The integer $N$ is held fixed when the temperature or the spectrum is varied. The sum in $Z_n$ runs over all integers.

### The symmetric kernel

Take $n\ge0$ and pair each index $m\ge0$ with $-m-1$, which has the opposite frequency. The sum in $Z_n$ converges by premise 2 and becomes

$$
\sum_{m\ge0}\left(\lambda_{n-m}-\lambda_{n+m+1}\right)=\sum_{l\le n}\lambda_l-\sum_{l\ge n+1}\lambda_l=\sum_{l=-n}^{n}\lambda_l ,
$$

because the terms with $l\le-n-1$ cancel those with $l\ge n+1$. Hence

$$
R_n\equiv(2n+1)Z_n=2n+1+\lambda_0+2\sum_{l=1}^{n}\lambda_l . \tag{4}
$$

In the gap equation the paired terms add. With the variable $f_n=\Delta_n/(2n+1)$ its left side is $R_nf_n$, and

$$
R_nf_n=\sum_{m=0}^{N-1}\left(\lambda_{n-m}+\lambda_{n+m+1}\right)f_m . \tag{5}
$$

This is $Kf=0$ for the real symmetric $N\times N$ matrix

$$
K_{nm}=\lambda_{n-m}+\lambda_{n+m+1}-R_n\,\delta_{nm},\qquad 0\le n,m\le N-1 . \tag{6}
$$

On the diagonal, the $\lambda_0$ of the first term cancels the $\lambda_0$ in $R_n$. The kernel is therefore independent of $\lambda_0$: the spectrum and the temperature enter through $\lambda_1,\dots,\lambda_{2N-1}$.

Let $\rho$ be the largest eigenvalue of $K$ at an arbitrary temperature. From here on $f$ denotes its eigenvector:

$$
Kf=\rho f,\qquad \sum_nf_n^2=1,\qquad f_n\equiv0\ \text{ for } n\ge N . \tag{7}
$$

### The leading eigenvector is positive and decreasing

Perturbation theory requires $\rho$ to be a simple eigenvalue, and the sign of $G$ will follow from the shape of $f$. Both are obtained by changing to the differences $d_n=f_n-f_{n+1}$. The inverse relation is $f=Ud$, with $U_{nj}=1$ for $n\le j$ and zero otherwise. The vector $d$ is an eigenvector of $M=U^{-1}KU$, which has the same eigenvalues as $K$.

Summing (6) over $m$ from $0$ to $j$ gives

$$
(KU)_{nj}=\sum_{l=n-j}^{n+j+1}\lambda_l-R_nU_{nj}.
$$

The matrix $U^{-1}$ subtracts row $n+1$ from row $n$ and leaves the last row unchanged. In the subtraction all terms of the two sums over $l$ cancel except the end terms, and $R_{n+1}-R_n=2+2\lambda_{n+1}$. The off-diagonal elements of $M$ are thus

$$
M_{nj}=\begin{cases}
\lambda_{n-j}-\lambda_{n+j+2}+2+2\lambda_{n+1}, & n<j,\\
\lambda_{n-j}-\lambda_{n+j+2}, & j<n<N-1,\\
\sum_{l=n-j}^{n+j+1}\lambda_l, & j<n=N-1 .
\end{cases} \tag{8}
$$

Since $|n-j|<n+j+2$ and $\lambda_l$ decreases with $|l|$, all of these are positive. Adding a large enough multiple of the unit matrix makes the diagonal positive too, and shifts all eigenvalues equally.

Perron's theorem states that a matrix with positive entries has a simple, positive eigenvalue of largest modulus, whose eigenvector can be chosen with positive components. The eigenvalues of $M$ are real, so this eigenvalue is the shifted $\rho$. Therefore $\rho$ is simple and every $d_n$ is positive, that is,

$$
f_0>f_1>\dots>f_{N-1}>0 . \tag{9}
$$

This holds at every temperature and for every spectrum allowed by premise 2.

### First-order change of the eigenvalue

A simple eigenvalue and its normalised eigenvector depend smoothly on the matrix. Varying (7) gives

$$
\delta K\,f+K\,\delta f=\delta\rho\,f+\rho\,\delta f .
$$

Multiply from the left by $f^{\mathsf T}$. The symmetry of $K$ gives $f^{\mathsf T}K=\rho f^{\mathsf T}$, so the terms in $\delta f$ cancel and

$$
\delta\rho=f^{\mathsf T}\,\delta K\,f . \tag{10}
$$

The kernel is linear in the $\lambda_l$, so we collect the coefficient of each $\lambda_l$ with $l\ge1$ in $f^{\mathsf T}Kf$. The term $\lambda_{n-m}$ contributes at $n-m=\pm l$ and gives $2\sum_{n\ge0}f_nf_{n+l}$. The term $\lambda_{n+m+1}$ contributes at $m=l-1-n$ and gives $\sum_{n=0}^{l-1}f_nf_{l-1-n}$. The term $-R_n$ contains $-2\lambda_l$ for each $n\ge l$ and gives $-2\sum_{n\ge0}f_{n+l}^2$. Together,

$$
\delta\rho=\sum_{l=1}^{2N-1}c_l\,\delta\lambda_l,\qquad
c_l=2\sum_{n\ge0}f_{n+l}\left(f_n-f_{n+l}\right)+\sum_{n=0}^{l-1}f_nf_{l-1-n}. \tag{11}
$$

By (9), no term of either sum is negative. For $1\le l\le2N-1$ the second sum has at least one term with both indices below $N$, and that term is positive. Hence

$$
c_l>0,\qquad 1\le l\le 2N-1 . \tag{12}
$$

An increase of $\lambda_l$ strengthens both the pairing term and the renormalisation $Z_n$, which enter $\rho$ with opposite signs. Equation (12) shows that the pairing term prevails. All sums over $l$ involving $c_l$ below run over this range.

### The temperature dependence and the condition for $T_c$

At fixed spectrum the temperature enters (3) through $\nu_l\propto T$, and

$$
-T\frac{\partial}{\partial T}\,\frac{2\Omega}{\Omega^2+\nu_l^2}=\frac{4\Omega\,\nu_l^2}{(\Omega^2+\nu_l^2)^2}.
$$

Inserting this in (11) gives

$$
D\equiv-T\frac{\partial\rho}{\partial T}=\sum_lc_l\int_0^\infty d\Omega\;\alpha^2F(\Omega)\,\frac{4\Omega\,\nu_l^2}{(\Omega^2+\nu_l^2)^2}>0 . \tag{13}
$$

Thus $\rho$ decreases strictly with temperature. As $T\to\infty$, every $\lambda_l$ with $l\ge1$ vanishes, $K$ becomes diagonal with entries $-(2n+1)$, and $\rho\to-1$.

As $T\to0$, every $\lambda_l$ tends to $\lambda$, and $K_{nm}\to2\lambda-(1+\lambda)(2n+1)\delta_{nm}$. The trial vector $v_n=1/(2n+1)$ then gives

$$
v^{\mathsf T}Kv\to2\lambda H^2-(1+\lambda)H,\qquad H=\sum_{n=0}^{N-1}\frac1{2n+1}.
$$

The sum $H$ grows without bound with $N$, and we take $N$ large enough that $H>(1+\lambda)/2\lambda$. By the Rayleigh–Ritz principle, $\rho$ is then positive at low temperature, so it has one zero. Above that zero all eigenvalues of $K$ are negative and (5) has no nonzero solution. The critical temperature is therefore the unique root of

$$
\rho\left(T_c;\alpha^2F\right)=0 . \tag{14}
$$

### The functional derivative

Condition (14) holds both before and after the spectrum is changed. Because $\partial\rho/\partial T\ne0$, the implicit function theorem makes $T_c$ differentiable, and to first order

$$
\frac{\partial\rho}{\partial T}\,\delta T_c+\int_0^\infty d\Omega\;\frac{\delta\rho}{\delta\alpha^2F(\Omega)}\,\delta\alpha^2F(\Omega)=0 .
$$

Comparison with (1) gives the Bergmann–Rainer formula,

$$
\boxed{\;\frac{\delta T_c}{\delta\alpha^2F(\Omega)}=-\left.\frac{\delta\rho/\delta\alpha^2F(\Omega)}{\partial\rho/\partial T}\right|_{T=T_c}\;} \tag{15}
$$

where the numerator is taken at fixed temperature and the denominator at fixed spectrum. From (3), at $T=T_c$,

$$
\frac{\delta\lambda_l}{\delta\alpha^2F(\Omega)}=\frac{2\Omega}{\Omega^2+\nu_l^2}=\frac1{\pi k_BT_c}\,\frac{x}{x^2+l^2},\qquad x\equiv\frac{\Omega}{2\pi k_BT_c}.
$$

The numerator of (15) is the sum of these quantities weighted with $c_l$, and the denominator is $-D/T_c$. Hence

$$
\boxed{\;G(\Omega)=\frac1{\pi D}\sum_lc_l\,\frac{x}{x^2+l^2}\;} \tag{16}
$$

with $c_l$ and $D$ evaluated at $T_c$ for the unperturbed spectrum. One eigenvector thus determines the response at every $\Omega$, including energies at which $\alpha^2F$ vanishes. Equation (16) holds under premises 1 to 3, and its use in (1) gives the shift of $T_c$ to first order in the changes $\delta\lambda_l$ with $l\ge1$.

Two independent arguments confirm the prefactor. First, take $N=1$ and a single line of area $A$ at $\Omega$, with $\lambda=2(A/\Omega)>1$. Then $\rho=\lambda_1-1$, and (14) gives $(2\pi k_BT_c)^2=2(A\Omega)-\Omega^2$, so that $k_B\,\partial T_c/\partial A=x/2\pi$. In (16), $c_1=1$ and $D=2\lambda x^2/(1+x^2)^2=2/(1+x^2)$, which gives the same value.

Second, stretch the spectrum to $\alpha^2F(\Omega/b)$. By (3), the $\lambda_l$ at temperature $bT$ equal the original ones at $T$, so $T_c$ is multiplied by $b$. For $b=1+\epsilon$ the change of the spectrum is $-\epsilon\,\Omega\,d\alpha^2F/d\Omega$, and (1), integrated by parts, requires

$$
k_BT_c=\int_0^\infty d\Omega\;\alpha^2F(\Omega)\,\frac{d}{d\Omega}\left[\Omega\,G(\Omega)\right].
$$

Equation (16) gives $d(\Omega G)/d\Omega=(k_BT_c/D)\sum_lc_l\,4\Omega\nu_l^2/(\Omega^2+\nu_l^2)^2$, and by (13) the integral is indeed $k_BT_c$.

### Shape of the derivative

**Sign.** Since $c_l>0$ and $D>0$, we have $G(\Omega)>0$ for every $\Omega>0$. Under the stated premises, spectral weight added at any energy raises $T_c$.

**Low energies.** For $x\ll1$ each denominator in (16) tends to $l^2$, and

$$
G(\Omega)\simeq\frac{B}{2\pi^2D}\,\frac{\Omega}{k_BT_c},\qquad B=\sum_l\frac{c_l}{l^2}. \tag{17}
$$

A term with $l=0$ would have diverged as $1/\Omega$. The linear law is a consequence of the cancellation of $\lambda_0$ in (6).

**High energies.** For $x\to\infty$ each term of (16) tends to $c_l/x$, and

$$
G(\Omega)\simeq2\frac{C}{D}\,\frac{k_BT_c}{\Omega},\qquad C=\sum_lc_l=2\Big(\sum_nf_n\Big)^2-\sum_n(2n+1)f_n^2 . \tag{18}
$$

The last form follows by setting every $\delta\lambda_l$ equal to one in (10), so that $\delta K_{nm}=2-(2n+1)\delta_{nm}$. Both (17) and (18) are also upper bounds on $G$ at all $\Omega$, since each results from dropping a positive term from the denominators.

The coefficient $C/D$ stays bounded as $N$ grows. To see this, define $s=\sum_nf_n$ and $\Lambda=\sum_{l=-\infty}^{\infty}\lambda_l$, which is finite by premise 2. Summing (5) over $n$ gives $\sum_nR_nf_n\le\Lambda s$, and hence $\sum_n(2n+1)f_n\le\Lambda s$. The components with $2n+1>2\Lambda$ therefore contribute at most $s/2$ to $s$. The others number at most $\Lambda+\tfrac12$, and none exceeds one. It follows that

$$
s\le2\Lambda+1,\qquad C<2(2\Lambda+1)^2 .
$$

Moreover $1=\sum_nf_n^2\le f_0s$, so $c_1\ge f_0^2\ge1/s^2$, and the $l=1$ term of (13) bounds $D$ from below.

These bounds depend on $N$ through $T_c$, which stays in a fixed interval. It cannot fall as $N$ grows, by the Rayleigh–Ritz principle. It cannot grow without limit, because $R_n\ge1+\lambda$ requires $\Lambda-\lambda\ge1$ at $T_c$, whereas $\Lambda-\lambda\to0$ at high temperature. Thus $\Omega\,G(\Omega)$ increases with $\Omega$ towards a limit that is bounded for all $N$, and the $1/\Omega$ law carries no factor of $\ln\Omega$.

**Maximum.** A positive function that vanishes at both ends has a maximum. The derivative of $x/(x^2+l^2)$ is $(l^2-x^2)/(l^2+x^2)^2$, so the maximum satisfies

$$
c_1\,\frac{x^2-1}{(x^2+1)^2}=\sum_{l\ge2}c_l\,\frac{l^2-x^2}{(l^2+x^2)^2}. \tag{19}
$$

For $N=1$ the solution is $x=1$. For $N\ge2$, $G$ increases throughout $x\le1$ and decreases throughout $x\ge2N-1$, so the maximum lies between these values. Its energy $\Omega_*$ therefore exceeds $2\pi k_BT_c$, by an amount fixed by the ratios $c_l/c_1$.

### Softening of a mode

Let a line of area $A$ move from $\Omega_s$ down to $\Omega'$. We take the product of area and energy to remain fixed, which defines the softening considered here. The area becomes $A\Omega_s/\Omega'$, and the line's share of $\lambda$ becomes $2(A\Omega_s)/\Omega'^2$. By (1),

$$
k_B\,\delta T_c=A\,\Omega_s\left[\frac{G(\Omega')}{\Omega'}-\frac{G(\Omega_s)}{\Omega_s}\right]. \tag{20}
$$

According to (16), $G/\Omega$ is proportional to $\sum_lc_l/(x^2+l^2)$, which decreases with $\Omega$ and is finite at $\Omega=0$. Softening therefore raises $T_c$, and the gain remains finite as $\Omega'\to0$, although $\lambda$ diverges.

The same conclusion holds beyond first order. The line contributes $2(A\Omega_s)/(\Omega'^2+\nu_l^2)$ to $\lambda_l$, which for $l\ge1$ rises to a finite limit as $\Omega'$ falls. By (12) and (13), $T_c$ rises monotonically to the root of (14) for these limiting couplings.

### Numerical illustration: a soft acoustic line on the energy scale of Nb₃Sn

We use the compiled values of the lattice constant of Nb₃Sn, $a=$ 5.289 Å (Priinits 2024), and of its shear constant, $C_{44}=$ 39.6 GPa at 300 K (Lu 1997). The cubic A15 cell contains two formula units. With atomic masses of 92.906 amu for Nb and 118.71 amu for Sn, the mass density is $\varrho=$ 8920 kg/m³. A transverse wave along a cube axis has the speed $v_t=\sqrt{C_{44}/\varrho}=$ 2110 m/s.

The model spectrum consists of two lines,

$$
\alpha^2F(\Omega)=\tfrac12\lambda_s\Omega_s\,\delta(\Omega-\Omega_s)+\tfrac12\lambda_h\Omega_h\,\delta(\Omega-\Omega_h).
$$

The soft line stands for the transverse acoustic modes. We place it at the energy reached by continuing their linear dispersion to the zone boundary, $\Omega_s=\pi\hbar v_t/a=$ 8.24 meV, and give it an assumed coupling $\lambda_s=$ 0.5. The hard line stands for the remaining modes, with an assumed energy $\Omega_h=$ 20 meV and an assumed coupling $\lambda_h=$ 0.7. We keep $\mu^*=0$ and take $N=$ 16. All the results that follow belong to this model and are not properties of Nb₃Sn.

Solving (14) gives $T_c=$ 23.0 K, or $k_BT_c=$ 1.98 meV. The eigenvector gives, through (11), the first weights $c_1=$ 1.32, $c_2=$ 0.698 and $c_3=$ 0.381. The sums (13), (17) and (18) are $D=$ 1.13, $B=$ 1.56 and $C=$ 3.02. Equation (16) then yields these values:

| $\Omega/k_BT_c$ | 1 | 2 | 4 | 8 | 16 | 32 | 64 |
|---|---|---|---|---|---|---|---|
| $G(\Omega)$ | 0.0682 | 0.128 | 0.207 | 0.245 | 0.204 | 0.135 | 0.0770 |

The low-energy asymptote is 0.0697 times $\Omega/k_BT_c$, and the high-energy asymptote is 5.33 times $k_BT_c/\Omega$. The maximum, $G=$ 0.245, lies between $7k_BT_c$ and $8k_BT_c$: equation (19) gives $\Omega_*/k_BT_c=$ 7.66, or $\Omega_*=$ 15.2 meV.

The soft line, at $\Omega_s/k_BT_c=$ 4.16, lies below the maximum and has $G=$ 0.211. The hard line, at $\Omega_h/k_BT_c=$ 10.1, lies above it and has $G=$ 0.238. Raising the coupling of a line by $\delta\lambda$ at fixed energy adds the area $\Omega\,\delta\lambda/2$. Hence $\partial T_c/\partial\lambda_s=$ 10.1 K, which is smaller than $\partial T_c/\partial\lambda_h=$ 27.7 K.

Finally, let the acoustic line soften as described above, with $A=\lambda_s\Omega_s/2$. The table gives the total coupling, the change of $\lambda_1$ at the original $T_c$, the first-order shift (20), and the shift found by solving (14) again for the softened spectrum.

| $\Omega'/\Omega_s$ | $\lambda$ | $\delta\lambda_1$ | $\delta T_c$ from (20), in K | $\delta T_c$ from (14), in K |
|---|---|---|---|---|
| 1 | 1.20 | 0 | 0 | 0 |
| 0.9 | 1.32 | 0.00937 | 0.266 | 0.259 |
| $\to0$ | $\to\infty$ | 0.0668 | 1.87 | 1.57 |

In this model, softening the acoustic line can make $\lambda$ arbitrarily large, while the rise of $T_c$ saturates at 6.85 percent.